**WKB tunnelling through a tilted oxide: trapezoid, triangle and their join**

For barrier height $\Phi$, force $F$, thickness $d$ and oxide mass $m$, the program tests $S=4\sqrt{2m}\,[\Phi^{3/2}-(\Phi-Fd)^{3/2}]/(3F)$ when $Fd<\Phi$, and the same expression without its second term when $Fd\ge\Phi$. It asserts agreement with direct quadrature on both sides of the join, and checks the missing tip, the low-voltage series, the slope and curvature near the join, and the sensitivities to $\Phi$ and $d$. Numerical solutions of the wave equation test the prefactors: the largest error is 0.15 % for three trapezoids widened sixteenfold at fixed voltage, and 1.5 % for three open triangles. Close to the join the program asserts that the two-face WKB prefactor is too small by more than a factor of two; the output shows 0.15 against 1.04. For 3 nm of SiO$_2$ on 4H-SiC at 5 MV/cm, the exponent is 27.64, whereas the triangular formula would give 39.28. The program also estimates image forces, two-band dispersion, confinement and thermal spread, each of which raises the tunnelling factor in this example.

## Numerical verification

```python
# Result under test: WKB exponent S of tunnelling through a tilted oxide barrier,
#   S = 4 sqrt(2m) [phi^(3/2) - (phi - F d)^(3/2)] / (3 F)   if F d < phi,
#   S = 4 sqrt(2m) phi^(3/2) / (3 F)                         if F d >= phi.
# phi: oxide conduction edge above the electron energy at the injecting face,
# F: force on the electron, d: oxide thickness, m: oxide effective mass.
# All internal quantities are in atomic units; input and output are converted.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros

EV = 1.0 / const.value("Hartree energy in eV")
NM = 1e-9 / const.value("Bohr radius")
MVCM = 0.1 * EV / NM

# Rough typical values for SiO2 on 4H-SiC with a polysilicon gate
phi = 2.7 * EV
m_ox = 0.42
d = 3.0 * NM
F = 5.0 * MVCM
kinetic = 0.1 * EV            # electron energy above the SiC band edge
m_sic = 0.33                  # SiC mass along the tunnelling direction
gate_offset = 3.1 * EV        # oxide edge above gate band edge
m_gate = 1.0                  # simple parabolic gate band
d_power = 50.0 * NM
F_power = 4.0 * MVCM
root2m = np.sqrt(2 * m_ox)


def action_formula(force, thickness, barrier):
    remaining = max(barrier - force * thickness, 0.0)
    return 4 * root2m / (3 * force) * (barrier**1.5 - remaining**1.5)


def action_triangle(force, barrier):
    return 4 * root2m * barrier**1.5 / (3 * force)


def action_quadrature(force, thickness, barrier):
    def height(x):
        return barrier - force * x
    end = thickness
    if height(thickness) < 0:
        end = brentq(height, 0, thickness)
    return quad(lambda x: 2 * np.sqrt(2 * m_ox * max(height(x), 0.0)),
                0, end, epsabs=1e-11, epsrel=1e-11, limit=200)[0]


def close(a, b, tolerance):
    return abs(a - b) <= tolerance * abs(b)


# Exponent from its definition, on both sides of the join
F_join = phi / d
for ratio in (0.1, 0.5, 0.9, 1.0, 1.3, 3.0):
    force = ratio * F_join
    assert close(action_quadrature(force, d, phi),
                 action_formula(force, d, phi), 1e-7)

# Missing tip of the triangle
tip = quad(lambda x: 2 * np.sqrt(2 * m_ox * max(phi - F * x, 0.0)),
           d, phi / F, epsabs=1e-11)[0]
S = action_formula(F, d, phi)
S_triangle = action_triangle(F, phi)
assert close(S_triangle - action_quadrature(F, d, phi), tip, 1e-6)

# Low-voltage series; the first omitted term is about 2e-5 here
small = 0.1
series = 2 * d * np.sqrt(2 * m_ox * phi) * (1 - small / 4 - small**2 / 24)
assert close(action_quadrature(small * F_join, d, phi), series, 4e-5)

# Slope continuous at the join, curvature singular from below
h = 1e-6 * F_join
S_at_join = action_quadrature(F_join, d, phi)
slope_below = (S_at_join - action_quadrature(F_join - h, d, phi)) / h
slope_above = (action_quadrature(F_join + h, d, phi) - S_at_join) / h
assert close(slope_below, slope_above, 0.01)
gap = 0.01 * EV
force = (phi - gap) / d
h = 0.1 * gap / d
curvature = (action_quadrature(force + h, d, phi)
             - 2 * action_quadrature(force, d, phi)
             + action_quadrature(force - h, d, phi)) / h**2
curvature_law = (2 * action_triangle(force, phi) / force**2
                 - root2m * d**2 / (force * np.sqrt(gap)))
# Omitted terms are of relative order 4*gap/phi, about 1.5 percent
assert curvature < 0 and close(curvature, curvature_law, 0.04)

# Sensitivities to barrier height and thickness
per_energy = 2 * root2m / F * (np.sqrt(phi) - np.sqrt(phi - F * d))
h = 1e-3 * phi
numeric = (action_quadrature(F, d, phi + h)
           - action_quadrature(F, d, phi - h)) / (2 * h)
assert close(numeric, per_energy, 1e-4)
kappa_entry = np.sqrt(2 * m_ox * phi)
kappa_exit = np.sqrt(2 * m_ox * (phi - F * d))
h = 1e-3 * d
numeric = (action_quadrature(F, d + h, phi)
           - action_quadrature(F, d - h, phi)) / (2 * h)
assert close(numeric, 2 * kappa_exit, 1e-4)

# Transmission by integrating the wave equation back from the exit
u_sic = np.sqrt(2 * kinetic / m_sic)


def gate_velocity(voltage):
    return np.sqrt(2 * (gate_offset - phi + voltage) / m_gate)


def transmission(force, thickness, end_slope):
    def wave(x, y):
        return [y[1], 2 * m_ox * (phi - force * x) * y[0]]
    solution = solve_ivp(wave, (thickness, 0.0),
                         np.array([1.0, end_slope], dtype=complex),
                         method="DOP853", rtol=1e-10, atol=1e-12)
    assert solution.success
    value, slope = solution.y[:, -1]
    incident = 0.5 * (value + slope / (1j * m_ox * u_sic))
    return np.imag(end_slope) / m_ox / (u_sic * abs(incident)**2)


def film_transmission(force, thickness):
    return transmission(force, thickness,
                        1j * m_ox * gate_velocity(force * thickness))


def face_factor(u, w):
    return 4 * u * w / (u**2 + w**2)


def film_prefactor(voltage):
    w_entry = np.sqrt(2 * phi / m_ox)
    w_exit = np.sqrt(2 * (phi - voltage) / m_ox)
    return (face_factor(u_sic, w_entry)
            * face_factor(gate_velocity(voltage), w_exit))


# WKB becomes accurate when the barrier is widened at fixed voltage
widen = 16
worst_wide = 0.0
for field in (2.0, 5.0, 7.0):
    force = field * MVCM
    wkb = film_prefactor(force * d) * np.exp(
        -action_formula(force / widen, d * widen, phi))
    error = abs(film_transmission(force / widen, d * widen) / wkb - 1)
    worst_wide = max(worst_wide, error)
assert worst_wide < 0.01
T_film = film_transmission(F, d)
T_wkb = film_prefactor(F * d) * np.exp(-S)
assert close(T_film, T_wkb, 0.1)

# Triangle with an open outgoing wave: only the entry face contributes
worst_triangle = 0.0
entry_factor = face_factor(u_sic, np.sqrt(2 * phi / m_ox))
for field in (4.0, 6.0, 8.0):
    force = field * MVCM
    end = 4 * phi / force
    depth = force * end - phi
    outgoing = 1j * np.sqrt(2 * m_ox * depth) - force / (4 * depth)
    wkb = entry_factor * np.exp(-action_triangle(force, phi))
    worst_triangle = max(worst_triangle,
                         abs(transmission(force, end, outgoing) / wkb - 1))
assert worst_triangle < 0.03

# The two-face prefactor fails close to the join, the true one stays finite
near = 0.999 * F_join
near_true = film_transmission(near, d) * np.exp(action_formula(near, d, phi))
near_wkb = film_prefactor(near * d)
assert near_true > 2 * near_wkb
airy_energy = (F**2 / (2 * m_ox))**(1 / 3)
airy_join = (F_join**2 / (2 * m_ox))**(1 / 3)

# Image forces, with rough high-frequency permittivities
eps_ox, eps_sic, eps_gate = 2.1, 6.6, 11.7
k1 = (eps_sic - eps_ox) / (eps_sic + eps_ox)
k2 = (eps_gate - eps_ox) / (eps_gate + eps_ox)


def image_energy(x):
    total = -k1 / x - k2 / (d - x)
    for n in range(1, 60):
        total = total + (k1 * k2)**n * (
            2 / (n * d) - k1 / (x + n * d) - k2 / (d - x + n * d))
    return total / (4 * eps_ox)


def image_integrand(q, x):
    # Continuity of potential and displacement at both faces
    a, b, c = np.exp(-q * x), np.exp(-q * (d - x)), np.exp(-q * d)
    matrix = [[eps_ox + eps_sic, (eps_sic - eps_ox) * c],
              [(eps_gate - eps_ox) * c, eps_ox + eps_gate]]
    source = [(eps_ox - eps_sic) * a, (eps_ox - eps_gate) * b]
    left, right = np.linalg.solve(matrix, source)
    return (left * a + right * b) / (2 * eps_ox)


x_test = 0.4 * d
direct = quad(image_integrand, 0, 40 / x_test, args=(x_test,), limit=200)[0]
assert close(direct, image_energy(x_test), 1e-5)
cells = 20000
x = (np.arange(cells) + 0.5) * d / cells
height = np.maximum(phi - F * x + image_energy(x), 0)
S_image = np.sum(2 * np.sqrt(2 * m_ox * height)) * d / cells

# Two-band oxide dispersion with the same band-edge mass
gap_ox = 9.0 * EV
height = phi - F * x
S_two_band = np.sum(2 * np.sqrt(2 * m_ox * height
                                * (1 - height / gap_ox))) * d / cells

# Confinement in SiC: unscreened triangular well, static permittivities
eps_ox_static, eps_sic_static = 3.9, 9.7
F_sic = F * eps_ox_static / eps_sic_static
level = -ai_zeros(1)[0][0] * (F_sic**2 / (2 * m_sic))**(1 / 3)
points = 2000
step = 15 * (1 / (2 * m_sic * F_sic))**(1 / 3) / (points + 1)
z = step * np.arange(1, points + 1)
diagonalized = eigh_tridiagonal(
    1 / (m_sic * step**2) + F_sic * z,
    np.full(points - 1, -1 / (2 * m_sic * step**2)),
    eigvals_only=True, select="i", select_range=(0, 0))[0]
assert close(diagonalized, level, 1e-3)
phi_confined = phi + kinetic - level
S_confined = action_formula(F, d, phi_confined)

# Thermal spread and degeneracy of the surface electrons
temperature = 450.0
kT = const.k * temperature / const.e * EV
thermal_gain = quad(lambda e: np.exp(
    -e / kT + S - action_formula(F, d, phi - e)) / kT, 0, 30 * kT)[0]
assert thermal_gain > 1
sheet_density = eps_ox_static * F / (4 * np.pi)
valleys, m_plane = 3, 0.42
fermi_energy = np.pi * sheet_density / (valleys * m_plane)
breakdown = 10.0 * MVCM

print(f"barrier height: {phi/EV:.2f} eV")
print(f"oxide mass: {m_ox:.2f} electron masses")
print(f"oxide thickness: {d/NM:.2f} nm = {10*d/NM:.1f} angstrom")
print(f"oxide field: {F/MVCM:.2f} MV/cm")
print(f"energy drop across oxide: {F*d/EV:.3f} eV")
print(f"barrier left at exit: {(phi-F*d)/EV:.3f} eV")
print(f"join field: {F_join/MVCM:.3f} MV/cm")
print(f"kappa at entry: {kappa_entry*NM:.3f} 1/nm")
print(f"kappa at exit: {kappa_exit*NM:.3f} 1/nm")
print(f"WKB ratio |kappa'|/kappa^2 at exit: "
      f"{m_ox*F/kappa_exit**3:.4f}")
print(f"trapezoid exponent S: {S:.3f}")
print(f"triangle exponent, same field: {S_triangle:.3f}")
print(f"missing tip: {tip:.3f}")
print(f"factor lost by using triangle: {np.exp(tip):.3e}")
print(f"exp(-S): {np.exp(-S):.3e}")
print(f"exponent at join: {S_at_join:.3f}")
print(f"slope below join: {slope_below*MVCM:.4f} per MV/cm")
print(f"slope above join: {slope_above*MVCM:.4f} per MV/cm")
print(f"curvature {gap/EV:.2f} eV before join: "
      f"{curvature*MVCM**2:.3f} per (MV/cm)^2")
print(f"dS/dphi: {per_energy*EV:.3f} per eV")
print(f"dS/dd: {2*kappa_exit*NM:.3f} per nm")
print(f"SiC kinetic energy: {kinetic/EV:.2f} eV; mass {m_sic:.2f}")
print(f"gate offset: {gate_offset/EV:.2f} eV; mass {m_gate:.2f}")
print(f"two-face prefactor: {film_prefactor(F*d):.4f}")
print(f"WKB transmission: {T_wkb:.4e}")
print(f"wave-equation transmission: {T_film:.4e}")
print(f"worst error, barrier widened {widen}x: {100*worst_wide:.3f} %")
print(f"worst error, open triangle: {100*worst_triangle:.3f} %")
print(f"Airy energy at example field: {airy_energy/EV:.3f} eV")
print(f"Airy energy at join: {airy_join/EV:.3f} eV")
print(f"near-join field / join field: {near/F_join:.3f}")
print(f"near-join prefactor, WKB: {near_wkb:.4f}")
print(f"near-join prefactor, wave equation: {near_true:.4f}")
print(f"power oxide: {d_power/NM:.1f} nm at {F_power/MVCM:.1f} MV/cm")
print(f"power oxide join field: {phi/d_power/MVCM:.3f} MV/cm")
print(f"power oxide energy drop: {F_power*d_power/EV:.2f} eV")
print(f"power oxide exit depth: {phi/F_power/NM:.3f} nm")
print(f"power oxide exponent: "
      f"{action_formula(F_power, d_power, phi):.3f}")
print(f"fast permittivities oxide, SiC, gate: "
      f"{eps_ox}, {eps_sic}, {eps_gate}")
print(f"image-force change of S: {S_image-S:.3f}")
print(f"oxide gap for two-band model: {gap_ox/EV:.1f} eV")
print(f"two-band change of S: {S_two_band-S:.3f}")
print(f"static permittivities oxide, SiC: "
      f"{eps_ox_static}, {eps_sic_static}")
print(f"SiC surface field: {F_sic/MVCM:.3f} MV/cm")
print(f"unscreened confinement level: {level/EV:.3f} eV")
print(f"barrier from that level: {phi_confined/EV:.3f} eV")
print(f"confinement change of S: {S_confined-S:.3f}")
print(f"temperature: {temperature:.0f} K; kT: {kT/EV:.4f} eV")
print(f"thermal gain in mean exp(-S): {thermal_gain:.3f}")
print(f"sheet density: {sheet_density*NM**2*1e14:.3e} 1/cm2")
print(f"SiC valleys: {valleys}; in-plane mass: {m_plane:.2f}")
print(f"zero-temperature Fermi energy: {fermi_energy/EV:.4f} eV")
print(f"rough breakdown field: {breakdown/MVCM:.1f} MV/cm")
print(f"example field / breakdown: {F/breakdown:.2f}")
print(f"join field / breakdown: {F_join/breakdown:.2f}")
print("checks complete")
```

Output:

```
barrier height: 2.70 eV
oxide mass: 0.42 electron masses
oxide thickness: 3.00 nm = 30.0 angstrom
oxide field: 5.00 MV/cm
energy drop across oxide: 1.500 eV
barrier left at exit: 1.200 eV
join field: 9.000 MV/cm
kappa at entry: 5.456 1/nm
kappa at exit: 3.637 1/nm
WKB ratio |kappa'|/kappa^2 at exit: 0.0573
trapezoid exponent S: 27.642
triangle exponent, same field: 39.281
missing tip: 11.639
factor lost by using triangle: 1.134e+05
exp(-S): 9.892e-13
exponent at join: 21.823
slope below join: -2.4223 per MV/cm
slope above join: -2.4247 per MV/cm
curvature 0.01 eV before join: -2.839 per (MV/cm)^2
dS/dphi: 7.274 per eV
dS/dd: 7.274 per nm
SiC kinetic energy: 0.10 eV; mass 0.33
gate offset: 3.10 eV; mass 1.00
two-face prefactor: 1.6248
WKB transmission: 1.6073e-12
wave-equation transmission: 1.6061e-12
worst error, barrier widened 16x: 0.152 %
worst error, open triangle: 1.538 %
Airy energy at example field: 0.283 eV
Airy energy at join: 0.419 eV
near-join field / join field: 0.999
near-join prefactor, WKB: 0.1508
near-join prefactor, wave equation: 1.0398
power oxide: 50.0 nm at 4.0 MV/cm
power oxide join field: 0.540 MV/cm
power oxide energy drop: 20.00 eV
power oxide exit depth: 6.750 nm
power oxide exponent: 49.101
fast permittivities oxide, SiC, gate: 2.1, 6.6, 11.7
image-force change of S: -3.015
oxide gap for two-band model: 9.0 eV
two-band change of S: -3.274
static permittivities oxide, SiC: 3.9, 9.7
SiC surface field: 2.010 MV/cm
unscreened confinement level: 0.391 eV
barrier from that level: 2.409 eV
confinement change of S: -2.208
temperature: 450 K; kT: 0.0388 eV
thermal gain in mean exp(-S): 1.402
sheet density: 1.078e+13 1/cm2
SiC valleys: 3; in-plane mass: 0.42
zero-temperature Fermi energy: 0.0205 eV
rough breakdown field: 10.0 MV/cm
example field / breakdown: 0.50
join field / breakdown: 0.90
checks complete
```
